# Why a proton on three equivalent sites has a singlet ground state: test program

```python
"""
Result under test: one proton in a real scalar potential with three equivalent
wells has a non-degenerate, nodeless, rotation-invariant lowest orbital level;
the doublet lies above it.  (Proton spin doubles every level and is left out.)

Ring model: H = -B d^2/dphi^2 + (V3/2)(1 - cos 3 phi), B = hbar^2/(2 m r^2)
  r radius, m proton mass, V3 barrier, phi angle; energies in meV.
  E_A singlet, E_E doublet, J = (E_E - E_A)/3 hopping strength,
  flux = loop phase / (2 pi).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import mathieu_a

MEV = 1e-3 * const.e
radius = 0.085e-9
barrier = 50.0
B = const.hbar**2 / (2 * const.m_p * radius**2) / MEV


def ring_states(rot, v3, flux=0.0, tilt=0.0, mmax=40):
    """Plane-wave diagonalization; tilt adds tilt*cos(phi)."""
    m = np.arange(-mmax, mmax + 1)
    h = np.diag(rot * (m + flux)**2 + v3 / 2)
    h += -v3 / 4 * (np.eye(m.size, k=3) + np.eye(m.size, k=-3))
    h += tilt / 2 * (np.eye(m.size, k=1) + np.eye(m.size, k=-1))
    return eigh(h)


m = np.arange(-40, 41)
levels, vectors = ring_states(B, barrier)
E_A, E_E = levels[0], levels[1]
gap = E_E - E_A
J = gap / 3
centre = (E_A + 2 * E_E) / 3
assert gap > 0.01 and abs(levels[2] - levels[1]) < 1e-9
assert E_E < barrier < levels[3] + barrier

# Independent values: Mathieu characteristic number and a real-space grid
E_mathieu = barrier / 2 + 9 * B / 4 * mathieu_a(0, barrier / (9 * B))
assert abs(E_mathieu - E_A) < 1e-6
n_fd = 900
step = 2 * np.pi / n_fd
angle_fd = step * np.arange(n_fd)
h_fd = np.diag(2 * B / step**2 + barrier / 2 * (1 - np.cos(3 * angle_fd)))
hop_fd = np.roll(np.eye(n_fd), 1, axis=0)
h_fd -= B / step**2 * (hop_fd + hop_fd.T)
levels_fd = eigh(h_fd, eigvals_only=True, subset_by_index=[0, 2])
assert np.max(np.abs(levels_fd - levels[:3])) < 2e-3  # grid error ~ step^2

# Real wavefunctions on a grid
n_grid = 36000
dphi = 2 * np.pi / n_grid
phi = dphi * np.arange(n_grid)
cosines = np.cos(np.outer(phi, m)) / np.sqrt(2 * np.pi)
ground = cosines @ vectors[:, 0]
ground *= np.sign(ground[0])
assert ground.min() > 0
third = n_grid // 3
assert np.max(np.abs(np.roll(ground, third) - ground)) < 1e-8

projector = vectors[:, 1:3] @ vectors[:, 1:3].T
even = projector @ ((np.abs(m) == 1).astype(float))
even /= np.linalg.norm(even)
doublet = cosines @ even
orbit_sum = doublet + np.roll(doublet, third) + np.roll(doublet, 2 * third)
assert np.max(np.abs(orbit_sum)) < 1e-8
partner = (np.roll(doublet, third) - np.roll(doublet, 2 * third)) / np.sqrt(3)
assert abs(np.sum(doublet * partner) * dphi) < 1e-8
node_counts = []
for mix in np.linspace(0.05, 3.1, 17):
    f = np.cos(mix) * doublet + np.sin(mix) * partner
    node_counts.append(int(np.sum(f * np.roll(f, -1) < 0)))
assert set(node_counts) == {2}

# Modulus of a doublet function: same energy, kinks, and a lower lifted energy
potential = barrier / 2 * (1 - np.cos(3 * phi))
modulus = np.abs(doublet)
slope_grid = (np.roll(modulus, -1) - modulus) / dphi
E_modulus = np.sum(B * slope_grid**2 + potential * modulus**2) * dphi
assert abs(E_modulus - E_E) < 3e-3  # one grid cell at each kink is inexact


def doublet_at(x):
    return np.cos(m * x) @ even / np.sqrt(2 * np.pi)


node = brentq(doublet_at, 0.1, 2 * np.pi / 3)
node_slope = abs(-(m * np.sin(m * node)) @ even) / np.sqrt(2 * np.pi)
lift_integral = np.sum((potential - E_E) * modulus) * dphi
lift_formula = -2 * B * 2 * node_slope
assert abs(lift_integral - lift_formula) < 1e-3 and lift_integral < 0
h12 = np.sum(potential * modulus) * dphi
s12 = np.sum(modulus) * dphi
E_lift = eigh(np.array([[E_E, h12], [h12, np.pi * barrier]]),
              np.array([[1.0, s12], [s12, 2 * np.pi]]), eigvals_only=True)[0]
assert E_A - 1e-6 < E_lift < E_E - 1e-3

# Growth law of the spherical mean used to exclude a touching zero
gl_x, gl_w = np.polynomial.legendre.leggauss(24)
az = 2 * np.pi * np.arange(48) / 48


def sphere_mean(func, s):
    c, a = np.meshgrid(gl_x, az, indexing="ij")
    q = np.sqrt(1 - c**2)
    values = func(s * q * np.cos(a), s * q * np.sin(a), s * c)
    return 0.5 * gl_w @ values.mean(axis=1)


def trial(x, y, z):
    return np.exp(0.7 * x) * np.cos(0.3 * y) + x**2 * z**2


def trial_laplacian(x, y, z):
    return 0.4 * np.exp(0.7 * x) * np.cos(0.3 * y) + 2 * z**2 + 2 * x**2


R = 0.8
mean_slope = (sphere_mean(trial, R + 1e-4) - sphere_mean(trial, R - 1e-4)) / 2e-4
shells = R * (gl_x + 1) / 2
ball = sum(w * R / 2 * s**2 * sphere_mean(trial_laplacian, s)
           for w, s in zip(gl_w, shells))
assert abs(mean_slope - ball / R**2) < 1e-6

# Random threefold potentials, not mirror symmetric
rng = np.random.default_rng(7)
mr = np.arange(-20, 21)
test_angles = 2 * np.pi * np.arange(90) / 90
waves = np.exp(1j * np.outer(test_angles, mr))
random_gaps = []
for _ in range(60):
    h = np.diag(B * mr**2).astype(complex)
    for k in (1, 2, 3):
        amp = (rng.uniform(-10, 10) + 1j * rng.uniform(-10, 10)) / 2
        h += amp * np.eye(41, k=-3 * k) + np.conj(amp) * np.eye(41, k=3 * k)
    e, v = eigh(h)
    f = waves @ v[:, 0]
    f = f / f[0]
    assert np.max(np.abs(f.imag)) < 1e-6 * np.max(np.abs(f))
    assert f.real.min() > 0
    assert np.max(np.abs(np.roll(f, 30) - f)) < 1e-6 * np.max(np.abs(f))
    random_gaps.append(e[1] - e[0])
assert min(random_gaps) > 1e-4

# A loop phase removes the protection; compare with the three-site law
site_error = 0.0
for flux in (0.25, 0.5):
    full = ring_states(B, barrier, flux=flux)[0][:3]
    k = np.array([-1, 0, 1])
    sites = np.sort(centre - 2 * J * np.cos(2 * np.pi * (k + flux) / 3))
    site_error = max(site_error, np.max(np.abs(full - sites)) / J)
assert site_error < 0.1  # longer hops are absent from the three-site law
half = ring_states(B, barrier, flux=0.5)[0][:3]
assert half[1] - half[0] < 1e-9 and half[2] - half[1] > J

# Planar motion with a radial vibration
radial_quantum = 100.0


def planar(n_rad, n_ang):
    length = 2.2
    j = np.arange(1, n_rad + 1)
    x = length * j / (n_rad + 1)
    s = np.sqrt(2 / (n_rad + 1)) * np.sin(np.pi * np.outer(j, j) / (n_rad + 1))
    h_rad = s @ np.diag(B * (np.pi * j / length)**2) @ s
    h_rad += np.diag(radial_quantum**2 / (4 * B) * (x - 1)**2 - B / (4 * x**2))
    q = np.arange(-(n_ang // 2), n_ang // 2 + 1)
    a = 2 * np.pi * np.arange(n_ang) / n_ang
    w = np.exp(1j * np.outer(a, q)) / np.sqrt(n_ang)
    ang = ((w * q**2) @ w.conj().T).real
    v_ang = np.diag(barrier / 2 * (1 - np.cos(3 * a)))
    h = np.kron(h_rad, np.eye(n_ang)) + np.kron(np.diag(B / x**2), ang)
    h += np.kron(np.eye(n_rad), v_ang)
    return eigh(h, subset_by_index=[0, 2])


small = planar(24, 21)[0]
e2, v2 = planar(32, 27)
gap_planar = e2[1] - e2[0]
planar_shift = gap_planar - (small[1] - small[0])
f2 = v2[:, 0] * np.sign(v2[np.argmax(np.abs(v2[:, 0])), 0])
negative_weight = np.sum(f2[f2 < 0]**2)
assert gap_planar > 0.01 and abs(e2[2] - e2[1]) < 1e-7
assert negative_weight < 1e-6  # far tails carry basis noise
assert abs(planar_shift) < 0.01 * gap_planar

# Other neglected effects
recoil_levels = ring_states(B * (1 + const.m_p / (16 * const.atomic_mass)),
                            barrier)[0]
gap_recoil = recoil_levels[1] - recoil_levels[0]

site_bias = 1.0  # one site lower than the other two by this energy
biased, biased_v = ring_states(B, barrier, tilt=-2 * site_bias / 3)
raised, raised_v = ring_states(B, barrier, tilt=2 * site_bias / 3)
for e, v in ((biased, biased_v), (raised, raised_v)):
    f = cosines @ v[:, 0]
    assert e[1] - e[0] > 1e-3 and np.min(f * np.sign(f[0])) > 0
assert biased[2] - biased[1] > 1e-3
biased_ground = cosines @ biased_v[:, 0]
in_well = np.cos(phi) > 0.5
low_site_weight = np.sum(biased_ground[in_well]**2) * dphi

phonon, relaxation = 30.0, 5.0
n_osc = 10
lower = np.diag(np.sqrt(np.arange(1, n_osc)), 1)
X, N, I = lower + lower.T, np.diag(np.arange(n_osc)), np.eye(n_osc)
hopping = -J * (np.ones((3, 3)) - np.eye(3))
direction = 2 * np.pi * np.arange(3) / 3
g = np.sqrt(relaxation * phonon)
h_lat = np.kron(hopping, np.eye(n_osc**2))
h_lat += phonon * np.kron(np.eye(3), np.kron(N, I) + np.kron(I, N))
h_lat += g * np.kron(np.diag(np.cos(direction)), np.kron(X, I))
h_lat += g * np.kron(np.diag(np.sin(direction)), np.kron(I, X))
lat = eigh(h_lat, eigvals_only=True, subset_by_index=[0, 2])
gap_dressed = lat[1] - lat[0]
dressing = np.exp(-1.5 * relaxation / phonon)
assert gap_dressed > 0 and abs(lat[2] - lat[1]) < 1e-3 * gap
assert abs(gap_dressed / gap - dressing) < 0.03 * dressing

field = 10.0
field_flux = const.e * field * np.pi * radius**2 / const.h
in_field = ring_states(B, barrier, flux=field_flux)[0]
field_split = in_field[2] - in_field[1]
assert in_field[1] - in_field[0] > 0.9 * gap


def ground_population(temperature):
    kt = const.k * temperature / MEV
    return 1 / np.sum(np.exp(-(levels - E_A) / kt))


print(f"Ring radius: {radius*1e9:.3f} nm")
print(f"Barrier V3: {barrier:.1f} meV")
print(f"Rotational constant B: {B:.4f} meV")
print(f"Harmonic zero-point energy: {1.5*np.sqrt(B*barrier):.3f} meV")
print(f"Singlet energy E_A above well bottom: {E_A:.4f} meV")
print(f"Doublet energy E_E above well bottom: {E_E:.4f} meV")
print(f"Next level above well bottom: {levels[3]:.3f} meV")
print(f"Singlet-doublet splitting 3J: {gap:.4f} meV")
print(f"Same splitting: {gap*MEV:.3e} J")
print(f"Hopping strength J: {J:.4f} meV")
print(f"Three-site centre energy: {centre:.4f} meV")
print(f"E_A from Mathieu value: {E_mathieu:.4f} meV")
print(f"Splitting from real-space grid: {levels_fd[1]-levels_fd[0]:.4f} meV")
print(f"Ground function, minimum/maximum: {ground.min()/ground.max():.4f}")
print(f"Nodes of every real doublet function tried: {node_counts[0]}")
print(f"Node angle of even doublet function: {np.degrees(node):.2f} degrees")
print(f"Slope magnitude at node: {node_slope:.4f} per radian")
print(f"Energy of doublet modulus: {E_modulus:.4f} meV")
print(f"Lift integral, quadrature: {lift_integral:.4f} meV")
print(f"Lift integral, node slopes: {lift_formula:.4f} meV")
print(f"Energy after best constant lift: {E_lift:.4f} meV")
print(f"Random potentials tested: {len(random_gaps)}")
print(f"Smallest gap among them: {min(random_gaps):.4f} meV")
for v3 in (25.0, 50.0, 100.0):
    scan = ring_states(B, v3)[0]
    assert scan[1] > scan[0]
    print(f"Splitting at barrier {v3:.0f} meV: {scan[1]-scan[0]:.4f} meV")
print(f"Half flux quantum, lowest level (double): {half[0]:.4f} meV")
print(f"Half flux quantum, next level: {half[2]:.4f} meV")
print(f"Largest three-site error with flux: {100*site_error:.2f} % of J")
print(f"Radial vibration quantum (chosen): {radial_quantum:.0f} meV")
print(f"Splitting with radial motion: {gap_planar:.4f} meV")
print(f"Basis shift of that splitting: {planar_shift:.1e} meV")
print(f"Splitting with recoil of a free oxygen: {gap_recoil:.4f} meV")
print(f"Site bias (chosen): {site_bias:.1f} meV")
print(f"Biased first gap: {biased[1]-biased[0]:.4f} meV")
print(f"Biased second gap: {biased[2]-biased[1]:.4f} meV")
print(f"Ground weight in lowered site: {low_site_weight:.3f}")
print(f"Lattice quantum (chosen): {phonon:.0f} meV")
print(f"Lattice relaxation energy (chosen): {relaxation:.0f} meV")
print(f"Three-site splitting with lattice dressing: {gap_dressed:.4f} meV")
print(f"Dressing factor, overlap formula: {dressing:.4f}")
print(f"Magnetic field (chosen): {field:.0f} T")
print(f"Flux through ring: {field_flux:.2e} flux quanta")
print(f"Doublet splitting in field, bare proton charge: {field_split*1e6:.1f} neV")
for temperature in (5.0, 300.0):
    print(f"Thermal energy at {temperature:.0f} K: "
          f"{const.k*temperature/MEV:.3f} meV")
    print(f"Singlet population at {temperature:.0f} K: "
          f"{ground_population(temperature):.3f}")
print("verified")
```

Printed output:

```
Ring radius: 0.085 nm
Barrier V3: 50.0 meV
Rotational constant B: 2.8719 meV
Harmonic zero-point energy: 17.975 meV
Singlet energy E_A above well bottom: 15.7325 meV
Doublet energy E_E above well bottom: 16.3549 meV
Next level above well bottom: 41.669 meV
Singlet-doublet splitting 3J: 0.6224 meV
Same splitting: 9.972e-23 J
Hopping strength J: 0.2075 meV
Three-site centre energy: 16.1474 meV
E_A from Mathieu value: 15.7325 meV
Splitting from real-space grid: 0.6224 meV
Ground function, minimum/maximum: 0.1844
Nodes of every real doublet function tried: 2
Node angle of even doublet function: 66.34 degrees
Slope magnitude at node: 0.3985 per radian
Energy of doublet modulus: 16.3548 meV
Lift integral, quadrature: -4.5774 meV
Lift integral, node slopes: -4.5774 meV
Energy after best constant lift: 16.0692 meV
Random potentials tested: 60
Smallest gap among them: 1.3134 meV
Splitting at barrier 25 meV: 1.5846 meV
Splitting at barrier 50 meV: 0.6224 meV
Splitting at barrier 100 meV: 0.1145 meV
Half flux quantum, lowest level (double): 15.9312 meV
Half flux quantum, next level: 16.5819 meV
Largest three-site error with flux: 9.44 % of J
Radial vibration quantum (chosen): 100 meV
Splitting with radial motion: 0.8215 meV
Basis shift of that splitting: 1.1e-05 meV
Splitting with recoil of a free oxygen: 0.7383 meV
Site bias (chosen): 1.0 meV
Biased first gap: 0.9567 meV
Biased second gap: 0.2956 meV
Ground weight in lowered site: 0.888
Lattice quantum (chosen): 30 meV
Lattice relaxation energy (chosen): 5 meV
Three-site splitting with lattice dressing: 0.4854 meV
Dressing factor, overlap formula: 0.7788
Magnetic field (chosen): 10 T
Flux through ring: 5.49e-05 flux quanta
Doublet splitting in field, bare proton charge: 88.2 neV
Thermal energy at 5 K: 0.431 meV
Singlet population at 5 K: 0.679
Thermal energy at 300 K: 25.852 meV
Singlet population at 300 K: 0.223
verified
```
